\section*{Why the methyl torsion in methylboron difluoride is sixfold}

\section{One fluorine facing three hydrogens}

Put carbon at the origin and boron on the positive $z$ axis. A methyl hydrogen lies at distance $\rho_H$ from this axis and at height $z_H$; a fluorine lies at distance $\rho_F$ and height $z_F$. If their azimuths differ by $\phi$, their squared separation is
\begin{align}
R^2&=(z_H-z_F)^2+\rho_H^2+\rho_F^2-2\rho_H\rho_F\cos\phi\nonumber\\
&=P-Q\cos\phi ,\qquad Q=2\rho_H\rho_F .
\end{align}
In Hartree atomic units the repulsion of the two nuclei, with charges 1 and 9, is
\begin{equation}
f(\phi)=\frac{9}{\sqrt{P-Q\cos\phi}}=\sum_{m=-\infty}^{\infty}f_m e^{im\phi},
\qquad f_m=\frac1\pi\int_0^\pi f(\phi)\cos m\phi\,d\phi .
\end{equation}
Because $f$ is even, $f_{-m}=f_m$. This is one piece of the molecular energy, simple enough to follow by hand.

Let the fluorine have azimuth zero and the hydrogens azimuths $\alpha+2\pi j/3$, with $j=0,1,2$. Their summed repulsion is
\begin{equation}
U_1(\alpha)=\sum_m f_m e^{im\alpha}\sum_{j=0}^{2}e^{2\pi i jm/3}
=3\sum_k f_{3k}e^{3ik\alpha}.
\end{equation}
The inner sum is 3 when $m$ is a multiple of 3. Otherwise it is a sum of three unit vectors at $120^\circ$ to one another, which is zero. One fluorine therefore produces a threefold term, $6f_3\cos3\alpha$.

Now add the second fluorine at azimuth $\pi$. It sees the top at the relative angle $\alpha-\pi$, so
\begin{equation}
U_2(\alpha)=U_1(\alpha-\pi)=3\sum_k(-1)^k f_{3k}e^{3ik\alpha}.
\end{equation}
Its threefold term is $-6f_3\cos3\alpha$. In the sum the odd $k$ cancel and the even $k$ double:
\begin{equation}
U_1+U_2=6\sum_k f_{6k}e^{6ik\alpha}
=6f_0+12f_6\cos6\alpha+12f_{12}\cos12\alpha+\cdots .
\end{equation}
Each fluorine does exert a threefold torque. The two torques are opposite.

For numbers I take round bond lengths C--B $=1.56$, B--F $=1.31$ and C--H $=1.09$ angstrom, with angles F--B--F $=116^\circ$ and H--C--B $=111^\circ$. They give $P=33.085$ and $Q=8.074$ bohr$^2$, and then $f_3=943.36$ and $f_6=1.2956$ microhartree. Turning the top from $0$ to $60^\circ$ changes $U_1$ by
\begin{equation}
U_1(60^\circ)-U_1(0)=-12(f_3+f_9+\cdots)=-11320\ \text{microhartree},
\end{equation}
since $\cos3k\alpha$ goes from $1$ to $-1$ for odd $k$. Direct summation over the nuclei gives this value for the first fluorine and $+11320$ microhartree for the second.

\section{Why the surviving harmonic is small}

The ratio $f_6/f_3$ can be understood without the integral. Define $\cosh\eta=P/Q$ and $t=e^{-\eta}$. Then
\begin{align}
P-Q\cos\phi&=Q(\cosh\eta-\cos\phi)\nonumber\\
&=\frac{Q}{2t}\left(1+t^2-2t\cos\phi\right)
=\frac{Q}{2t}(1-te^{i\phi})(1-te^{-i\phi}).
\end{align}
Expand each inverse square root with
\begin{equation}
(1-x)^{-1/2}=\sum_{n\ge0}a_nx^n,\qquad
a_n=\frac{1}{4^n}\binom{2n}{n}\simeq\frac1{\sqrt{\pi n}}\quad(n\gg1).
\end{equation}
To obtain $e^{im\phi}$ with $m>0$, the first factor must supply $m$ more powers than the second:
\begin{equation}
f_m=9\sqrt{\frac{2t}{Q}}\sum_{n\ge0}a_{n+m}a_n t^{m+2n}.
\end{equation}
For large $m$, $a_{n+m}$ may be replaced by $a_m$ in the terms that matter. The remaining sum is $(1-t^2)^{-1/2}$, which does not depend on $m$, so
\begin{equation}
f_m\propto\frac{e^{-m\eta}}{\sqrt m},\qquad
\frac{f_6}{f_3}\simeq\frac{e^{-3\eta}}{\sqrt2}.
\end{equation}
Here $\eta=2.088$, and the estimate is $1.345\times10^{-3}$. The integrals give $1.373\times10^{-3}$, so the estimate is 2\% low relative to them, although $m=3$ is hardly large. The limit $\eta\to\infty$ describes a hydrogen circle far from the fluorines, or very close to the axis. The repulsion then becomes independent of angle, with its high harmonics vanishing first.

\section{From pair repulsion to the whole energy}

Electrons do not supply a sum of pair energies, so the argument has to be rebuilt without one. The assumptions are these. The Born--Oppenheimer approximation holds. The top is rigid, with three equivalent hydrogens spaced by $120^\circ$ about the C--B line. The BF$_2$ frame is rigid and planar, with equal B--F bonds placed symmetrically about the same line. Let $\alpha$ be the azimuth of one C--H bond minus that of one B--F bond. At $\alpha=0$ that hydrogen lies in the BF$_2$ plane, on the side of that fluorine.

Let $V(\alpha)$ be the lowest electronic energy plus the nuclear repulsion. Two facts about it suffice. A rotation or reflection of all the nuclei leaves $V$ unchanged, because the electronic Hamiltonians before and after are related by a unitary transformation. An exchange of nuclei of equal charge leaves the Hamiltonian itself unchanged. Write
\begin{equation}
V(\alpha)=\sum_m c_me^{im\alpha}.
\end{equation}

Turning the top by $2\pi/3$ puts each hydrogen where another one was. Hence $V(\alpha+2\pi/3)=V(\alpha)$, and comparison of coefficients gives
\begin{equation}
c_m\left(1-e^{2\pi im/3}\right)=0 .
\end{equation}
The bracket vanishes only if $m$ is a multiple of 3, so every other $c_m$ is zero.

Turning the frame by $\pi$ exchanges the fluorines and leaves boron in place. The relative angle changes by $-\pi$, so $V(\alpha-\pi)=V(\alpha)$ and
\begin{equation}
c_m\left[1-(-1)^m\right]=0 .
\end{equation}
Every odd coefficient is zero. An integer that is both even and a multiple of 3 is a multiple of 6, so
\begin{equation}
V(\alpha)=\sum_k c_{6k}e^{6ik\alpha},\qquad c_{\pm3}=0 .
\end{equation}

Reflection in the BF$_2$ plane keeps the frame and reverses the azimuths of the hydrogens. Thus $V(-\alpha)=V(\alpha)$, $c_{-m}=c_m$, and there are no sine terms. With $V_{6k}=-4c_{6k}$ for $k\geq1$, each pair of exponentials becomes $2c_{6k}\cos6k\alpha=-(V_{6k}/2)\cos6k\alpha$, and
\begin{equation}
V(\alpha)=V(0)+\frac{V_6}{2}(1-\cos6\alpha)
+\frac{V_{12}}2(1-\cos12\alpha)+\cdots .
\label{eq:six}
\end{equation}
This is the required result. Symmetry removes the threefold term; it does not guarantee that $V_6$ differs from zero. The sixfold term leads if $V_6$ is nonzero and the higher coefficients are smaller, and that has to be found by calculation.

The same reasoning covers an $n$-fold top on an $N$-fold frame: $m$ must be a multiple of both, so the first allowed harmonic is their least common multiple. For $n=3$, $N=1$ it is 3, as for the single fluorine above. For $n=3$, $N=2$ it is 6. For $n=N=3$ it is 3 again, so a frame of higher symmetry need not give a higher harmonic.

A non-additive model shows the selection at work. Form a $7\times7$ matrix over the atoms, with zero diagonal and off-diagonal elements $-e^{-R_{ij}/2}$ hartree, $R_{ij}$ in bohr. Its lowest eigenvalue is not a sum of pair terms. Sampled at 72 angles over the full circle, it has a sixth Fourier amplitude of $2.2\times10^{-7}$ hartree, while the largest amplitude among the forbidden harmonics up to the 36th is $8\times10^{-17}$ hartree, at the level of rounding.

\section{The electronic energy of the molecule}

The Hartree--Fock energy in the 6-31G(d) basis, with five spherical d functions per shell, was calculated at five angles, with the geometry above held fixed. Relative to $\alpha=0$ the results are
\begin{center}
\begin{tabular}{cc}
$\alpha$ (degrees) & $V(\alpha)-V(0)$ (microhartree)\\
10 & 0.2373\\
30 & 0.9491\\
60 & 0.0000\\
70 & 0.2373
\end{tabular}
\end{center}
At $60^\circ$ a threefold term would show its full height, because
\begin{equation}
V(60^\circ)-V(0)=V_3+V_9+\cdots ,
\end{equation}
with $V_3$ and $V_9$ defined in the same way as $V_6$. The calculated difference is $-3\times10^{-13}$ hartree. The angles $10^\circ$ and $70^\circ$, which are not symmetric positions, agree to $5\times10^{-13}$ hartree.

At $30^\circ$, $1-\cos(6k\alpha)=1-(-1)^k$, so
\begin{equation}
V(30^\circ)-V(0)=V_6+V_{18}+\cdots .
\end{equation}
Neglecting $V_{18}$ gives $V_6=0.949$ microhartree, or $0.208$ cm$^{-1}$. These digits belong to this basis only: with six Cartesian d functions, the usual convention for 6-31G(d), the same difference is $1.46$ microhartree. A single sixfold term then predicts at $10^\circ$
\begin{equation}
\frac{V_6}{2}(1-\cos60^\circ)=\frac{0.9491}{4}=0.2373\ \text{microhartree},
\end{equation}
which is the calculated value to the digits shown. In this rigid model the leading term is therefore sixfold, and the higher terms are not visible at this angle.

The nuclear repulsion alone has $c_6=6f_6$, and hence
\begin{equation}
V_6^{\rm nuc}=-24f_6=-24(1.2956)=-31.09\ \text{microhartree}.
\end{equation}
The other nuclear pairs keep their distances as the top turns, so this is the entire nuclear part. The electronic part must be $0.95+31.09=32.04$ microhartree. The rigid barrier is what remains after the two nearly cancel, and even its sign cannot be read from nuclear repulsion.

\section{Breaking the twofold symmetry}

If the exchange of fluorines is what removes $V_3$, then spoiling the exchange allows it to return. Replace one fluorine by hydrogen, with B--H $=1.20$ angstrom and all other lengths and directions held fixed. The new frame, in CH$_3$BHF, is still planar, and reflection still makes $V$ even. The same Hartree--Fock calculation now gives
\begin{equation}
V(60^\circ)-V(0)=527\ \text{microhartree},
\end{equation}
about 560 times the rigid $V_6$ of CH$_3$BF$_2$. Planarity and reflection are thus not enough; the half-turn of the frame is needed.

A gentler distortion shows how the term returns. Lengthen one B--F bond by $\delta$ and shorten the other by $\delta$. Turning the frame by $\pi$ has the same effect as reversing $\delta$:
\begin{equation}
V(\alpha;\delta)=V(\alpha-\pi;-\delta),\qquad
c_m(\delta)=(-1)^mc_m(-\delta).
\end{equation}
So $c_3$ is an odd function of $\delta$. It vanishes at $\delta=0$ and, for a smooth energy, starts in general linearly. A static asymmetry, such as an uneven environment could impose, produces a threefold term. A vibration that visits $+\delta$ and $-\delta$ with equal weight averages it to zero.

\section{Letting the top tilt}

A real top is not rigidly held on the axis. Let the methyl hydrogens rotate together about carbon by a small angle $t_x$ in the BF$_2$ plane, or $t_y$ perpendicular to it. The sign is such that the rotation carries the $+z$ direction towards $+x$ or $+y$; the frame lies in the $xz$ plane. For small tilts
\begin{equation}
E=V(\alpha)+G_x(\alpha)t_x+G_y(\alpha)t_y
+\tfrac12k_xt_x^2+\tfrac12k_yt_y^2+\cdots .
\end{equation}
A half-turn of the whole molecule about $z$ reverses both tilts and adds $\pi$ to the azimuths of the hydrogens, while the fluorines merely exchange places. Therefore
\begin{equation}
E(\alpha,t_x,t_y)=E(\alpha+\pi,-t_x,-t_y),\qquad
G_{x,y}(\alpha+\pi)=-G_{x,y}(\alpha).
\end{equation}
The slopes contain odd harmonics. Threefold symmetry of the top restricts these to $3,9,\ldots$. Reflection in the frame plane reverses $\alpha$ and $t_y$ but not $t_x$, so to leading harmonic
\begin{equation}
G_x=g_x\cos3\alpha,\qquad G_y=g_y\sin3\alpha .
\end{equation}
There is a threefold force after all, but it acts sideways. As a check on the reversal, the energy at $60^\circ$ with $t_x=2^\circ$ equals that at $0^\circ$ with $t_x=-2^\circ$ to $10^{-13}$ hartree.

Setting $\partial E/\partial t_x=0$ gives $t_x=-G_x/k_x$, and likewise for $y$. Substitution lowers the energy by $G_x^2/2k_x+G_y^2/2k_y$. The cross term $t_xt_y$ and the variation of $k_x,k_y$ with $\alpha$ are neglected in the formula
\begin{align}
W(\alpha)&=V(\alpha)-\frac{g_x^2}{2k_x}\cos^23\alpha
-\frac{g_y^2}{2k_y}\sin^23\alpha\nonumber\\
&=V(\alpha)-\frac14\left(\frac{g_x^2}{k_x}+\frac{g_y^2}{k_y}\right)
-\frac14\left(\frac{g_x^2}{k_x}-\frac{g_y^2}{k_y}\right)\cos6\alpha .
\end{align}
The square of a threefold force is sixfold. The absence of a threefold term does not depend on these approximations: if $W(\alpha)$ is the minimum of $E$ over all tilts, reversing the tilts inside the minimization gives $W(\alpha+\pi)=W(\alpha)$. The same holds for other internal coordinates, provided the lowest minimum is taken at each angle. A calculation that follows one of several distorted minima could lose this symmetry.

At $0^\circ$ the calculation gives $g_x=-0.00400$ hartree/rad and $k_x=0.2011$ hartree/rad$^2$. The tilt is $0.00400/0.2011=0.020$ rad, about $1.1^\circ$. Its sign opens the H--C--B angle of the in-plane hydrogen and moves it away from the near fluorine. At $30^\circ$, $g_y=-0.003965$ and $k_y=0.1657$ in the same units. The energies gained are
\begin{equation}
\frac{g_x^2}{2k_x}=39.8,\qquad \frac{g_y^2}{2k_y}=47.4
\quad\text{microhartree}.
\end{equation}
Relaxation lowers the $30^\circ$ position by 7.6 microhartree more than the $0^\circ$ position, and
\begin{equation}
V_6^{\rm tilt}=0.95+39.8-47.4\simeq-6.7\ \text{microhartree}
\simeq-1.5\ \text{cm}^{-1}.
\end{equation}
The stiffnesses enter here at the angles where they were calculated, so their variation with $\alpha$ does not affect this difference. Slopes and stiffnesses come from energies at tilts of $\pm2^\circ$; energies taken at the tilted geometries themselves give gains of 39.7 and 47.4 microhartree, so the last digit is uncertain. The unequal stiffness is responsible for the change of sign: had $k_y$ been equal to $k_x$, the second gain would have been 39.1 microhartree, slightly less than the first, and $V_6^{\rm tilt}$ would have stayed positive.

In this basis the sign has reversed. It also reverses in the cc-pVDZ basis, but there the tilt moves $V_6$ from $2.8$ to about $-23$ microhartree ($-5$ cm$^{-1}$), so the size of the correction is far from converged. The rigid Hartree--Fock calculation prefers a C--H bond in the BF$_2$ plane; with the tilt released, the preferred position has one C--H bond in the plane perpendicular to it. The periodicity of the rigid model is secure, but its barrier height and its preferred position are not.

\section{Torsional levels and two limits}

The kinetic energy contains the relative rotation of both ends. With angular velocities $\dot\theta_t$ of the top and $\dot\theta_f$ of the frame, zero total angular momentum about the axis requires $I_t\dot\theta_t+I_f\dot\theta_f=0$. Together with $\dot\alpha=\dot\theta_t-\dot\theta_f$ this gives
\begin{equation}
\dot\theta_t=\frac{I_f\dot\alpha}{I_t+I_f},\qquad
\dot\theta_f=-\frac{I_t\dot\alpha}{I_t+I_f},
\end{equation}
and hence
\begin{equation}
T=\frac12\,\frac{I_tI_f^2+I_fI_t^2}{(I_t+I_f)^2}\,\dot\alpha^2
=\frac12I_r\dot\alpha^2,\qquad I_r=\frac{I_tI_f}{I_t+I_f}.
\end{equation}
Carbon and boron lie on the axis, so $I_t=3m_H\rho_H^2=20384$ and $I_f=2m_F\rho_F^2=305273$ atomic units. Thus $I_r=19108$ atomic units and $F=1/(2I_r)$ corresponds to $5.743$ cm$^{-1}$. With $V(0)$ as zero of energy,
\begin{equation}
H=-F\frac{d^2}{d\alpha^2}+\frac{V_6}{2}(1-\cos6\alpha).
\end{equation}

In the free-rotor limit, $|V_6|\ll F$, the states $e^{im\alpha}/\sqrt{2\pi}$ have energies $Fm^2$, so $m$ and $-m$ are degenerate. The potential changes $m$ by $\pm6$, with matrix element $-V_6/4$. It therefore connects $m=3$ directly with $m=-3$:
\begin{equation}
\begin{pmatrix}9F+V_6/2&-V_6/4\\-V_6/4&9F+V_6/2\end{pmatrix},
\qquad E_\pm=9F+\frac{V_6}{2}\pm\frac{V_6}{4}.
\end{equation}
The splitting is $|V_6|/2$ to first order. For the rigid Hartree--Fock value this is $0.104$ cm$^{-1}$. Diagonalization in 41 plane waves places the levels at $51.738$ and $51.842$ cm$^{-1}$, with the same splitting. For positive $V_6$ the lower state is $\cos3\alpha$, whose density is largest at the minima of the potential.

A weak threefold potential would act differently. It changes $m$ by $\pm3$ and joins $3$ to $-3$ through $m=0$, with two elements $-V_3/4$ and an energy difference $9F$. The effective coupling is $V_3^2/(144F)$ and the splitting $V_3^2/(72F)$, quadratic in the barrier. At zero angular momentum about the axis, a splitting of this pair linear in the barrier is thus a mark of the sixfold term. With one unit of angular momentum about the axis, the two coaxial rotors place $m=\pm3$ apart by $6/I_f$, or $4.31$ cm$^{-1}$, without any barrier, and a weak $V_6$ then changes the gap only at second order.

The opposite limit is a high barrier. For $V_6>0$, expansion about $\alpha=0$ gives $V\simeq9V_6\alpha^2$, and the lowest oscillator level lies at $\sqrt{F\cdot9V_6}=3\sqrt{FV_6}$. For the rigid values this would be $3\sqrt{5.743\times0.208}=3.3$ cm$^{-1}$, far above the barrier top at $0.208$ cm$^{-1}$. The harmonic picture fails here, and the top is nearly a free rotor.

\section{The model beside the molecule}

The bond lengths and angles are round values typical of this molecule, not an optimized structure. As I recall it, the measured barrier is roughly 5 cm$^{-1}$. The rigid value of $0.2$ cm$^{-1}$ is far below that, and the assumption that fails most visibly is rigidity: the methyl tilt alone moves $V_6$ by $-7.6$ microhartree, eight times the rigid value. Correlation at second-order perturbation level (MP2), in the same rigid geometry and basis, gives $V_6=1.32$ microhartree with all electrons correlated, an increase of 39\% relative to Hartree--Fock, with $V_3$ still zero to $3\times10^{-13}$ hartree; with the 1s cores frozen the value is about $1.2$ microhartree. Relaxation of the remaining coordinates, larger basis sets, higher correlation and the zero-point energy of the other vibrations are left out, so the tilt-corrected value is an estimate of sensitivity, not a predicted barrier. The rigid $V_6$ is so small a remainder that a change of basis set can reverse even its sign: Hartree--Fock gives $2.8$ microhartree in cc-pVDZ, $0.46$ in def2-SVP and $-0.56$ in 6-311G(d,p); only the absence of the threefold term is independent of such choices.

At 298 K the thermal energy is $207$ cm$^{-1}$, about a thousand times the rigid barrier and 140 times the tilt-corrected one. For a barrier of either size, the classical probability of finding the top at a maximum differs from that at a minimum by less than 1\%; for a barrier of 5 cm$^{-1}$ the difference is about 2.4\%. The preferred position therefore has little influence on the orientation of the methyl group in the warm gas. The barrier shows instead in level splittings such as that of the $m=\pm3$ pair, derived above for zero angular momentum about the axis. In this model they reveal its size but not its sign, because shifting $\alpha$ by $30^\circ$ turns $V_6$ into $-V_6$ apart from a constant. The complete set of values is in the numerical output.

\section*{Computed values}
\begin{verbatim}
GEOMETRY (round inputs)
C-B, B-F, C-H lengths: 1.56, 1.31, 1.09 angstrom
F-B-F, H-C-B angles: 116.0, 111.0 deg
B-H length in control CH3BHF: 1.2 angstrom
RIGID TORSION, HF/6-31G(d)
E(0 deg) = -263.31333353 hartree
E(10 deg) - E(0) = 0.2373 microhartree
E(30 deg) - E(0) = 0.9491 microhartree
E(60 deg) - E(0) = -0.0000 microhartree
E(70 deg) - E(0) = 0.2373 microhartree
V3 residue = -3.4e-13 hartree
E(70 deg) - E(10 deg) = -4.5e-13 hartree
V6 = 0.949 microhartree = 0.208 cm^-1
sixfold law at 10 deg = 0.2373 microhartree
control CH3BHF: V3 = 527.08 microhartree
HOPPING-MATRIX ENERGY, full circle
harmonic 6 amplitude = 2.24e-07 hartree
largest forbidden harmonic = 8.4e-17 hartree
H-F NUCLEAR REPULSION ONLY
P = 33.0850 bohr^2, Q = 8.0742 bohr^2, eta = 2.0883
f3 = 943.358 microhartree, f6 = 1.29561 microhartree
f6/f3 = 1.373e-03, large-m estimate = 1.345e-03
60-deg step from first F = -11320.32 microhartree
60-deg step from second F = 11320.32 microhartree
nuclear part of V6 = -31.095 microhartree
EFFECTS OUTSIDE THE RIGID HF MODEL
MP2 V6 = 1.316 microhartree
MP2 V3 residue = -3.4e-13 hartree
tilt slope at 0 deg (x) = -0.004000 hartree/rad
tilt stiffness at 0 deg (x) = 0.20109 hartree/rad^2
tilt slope at 30 deg (y) = -0.003965 hartree/rad
tilt stiffness at 30 deg (y) = 0.16573 hartree/rad^2
tilt relaxation at 0 deg = -39.790 microhartree
tilt relaxation at 30 deg = -47.425 microhartree
V6 with tilt relaxation = -6.686 microhartree
tilt reversal residue = 1.1e-13 hartree
INTERNAL ROTATION, rigid HF potential
I_top = 20384.3 m_e bohr^2
I_frame = 305273.1 m_e bohr^2
I_r = 19108.4 m_e bohr^2
F = 5.7429 cm^-1
lowest level above V(0) = 0.1041 cm^-1
m = +-3 levels = 51.7381, 51.8423 cm^-1
their splitting = 0.1042 cm^-1
first-order |V6|/2 = 0.1042 cm^-1
thermal energy at 298.15 K = 207.22 cm^-1
\end{verbatim}
